## A ring of six sites

Put three electrons of one spin on a ring of six sites, numbered 0 to 5, with hopping $-t$ between neighbours and $t=1$. The one-particle levels are $-2\cos k$ with $k=0,\pm\pi/3,\pm2\pi/3,\pi$. The three electrons fill $k=0,\pm\pi/3$, whose energies are $-2,-1,-1$.

The one-particle density matrix (1-RDM) is $\gamma_{pq}=\langle a_q^\dagger a_p\rangle$. Each filled plane wave contributes $e^{ik(p-q)}/6$, so at distance $d$

$$\gamma(d)=\tfrac16\left(1+2\cos\tfrac{\pi d}{3}\right),\qquad \gamma(0),\gamma(1),\gamma(2),\gamma(3)=\tfrac12,\ \tfrac13,\ 0,\ -\tfrac16 .$$

Choose sites 0 and 1 as the fragment $A$. Sites 2 to 5 form the environment $B$. The block $\gamma_{BA}$ has one column for each fragment site, with rows for sites 2, 3, 4, 5:

$$x_0=(0,-\tfrac16,0,\tfrac13)^T,\qquad x_1=(\tfrac13,0,-\tfrac16,0)^T .$$

The columns are orthogonal and have the same length, $\sigma=\sqrt{1/36+4/36}=\sqrt5/6\approx0.3727$. Dividing each by $-\sigma$ gives two environment orbitals (the sign is free; this one will match the reflections below):

$$b_1=\tfrac1{\sqrt5}(0,1,0,-2)^T,\qquad b_2=\tfrac1{\sqrt5}(-2,0,1,0)^T .$$

These are the bath. To see what is special about them, apply the environment block $\gamma_{BB}$ to $b_1$. Its entries are $\tfrac12$ on the diagonal, $\tfrac13$ between neighbours, $-\tfrac16$ between sites 2 and 5, and zero otherwise. Hence

$$\gamma_{BB}\,(0,1,0,-2)^T=(\tfrac23,\tfrac12,-\tfrac13,-1)^T
=\tfrac12(0,1,0,-2)^T-\tfrac13(-2,0,1,0)^T ,$$

that is, $\gamma_{BB}b_1=\tfrac12b_1-\tfrac13b_2$. The same arithmetic gives $\gamma_{BB}b_2=\tfrac12b_2-\tfrac13b_1$. The bath is mapped into itself.

Two environment directions remain, $(1,0,2,0)$ and $(0,2,0,1)$, both orthogonal to $b_1$ and $b_2$. On each of them $\gamma_{BB}$ gives $(\tfrac12,1,1,\tfrac12)$, which is half their sum. Their normalized sum $(1,2,2,1)/\sqrt{10}$ therefore has occupation 1, and their difference has occupation 0. The first is a filled core orbital, the second an empty one. Neither is connected by $\gamma$ to the fragment or the bath. Four sites of environment have been reduced to two orbitals that matter to the fragment.

## The general statement

Take $L$ orthonormal orbitals of one spin, the first $n$ forming $A$ and the other $m=L-n$ forming $B$. Let the state be one determinant of $N$ electrons. If the columns of $C$ are its occupied orbitals, then $C^\dagger C=1$ and $\gamma=CC^\dagger$, so

$$\gamma^\dagger=\gamma,\qquad \gamma^2=C(C^\dagger C)C^\dagger=\gamma .$$

A spin-summed closed-shell density matrix must be halved before it satisfies this condition.

Define the bath as the column space of $\gamma_{BA}$, and let $r$ be its dimension. The claims are:

1. $r\le\min(n,m,N,L-N)$.
2. Fragment plus bath, called the cluster, is closed under $\gamma$, and the determinant is a product of a cluster determinant and a core determinant.
3. No smaller bath has this property.

The inequality $r\le n$ by itself is immediate: $n$ columns span at most $n$ dimensions, whatever $\gamma$ is. What needs proof is that these few orbitals suffice.

**Size.** Write $\gamma_{BA}=C_BC_A^\dagger$, where $C_A$ and $C_B$ are the fragment and environment rows of $C$. The product passes through an $N$-dimensional space, so $r\le N$. If $D$ holds the empty orbitals, then $1-\gamma=DD^\dagger$. The off-diagonal block of the unit matrix is zero, so $\gamma_{BA}=-D_BD_A^\dagger$ and $r\le L-N$. The shape of the block gives $r\le n$ and $r\le m$.

**Closure.** Two blocks of $\gamma^2=\gamma$ are needed. The $AA$ block reads $\gamma_{AA}^2+\gamma_{AB}\gamma_{BA}=\gamma_{AA}$, and the $BA$ block reads $\gamma_{BA}\gamma_{AA}+\gamma_{BB}\gamma_{BA}=\gamma_{BA}$. Rearranged,

$$\gamma_{AB}\gamma_{BA}=\gamma_{AA}(1-\gamma_{AA}),\qquad
\gamma_{BB}\gamma_{BA}=\gamma_{BA}(1-\gamma_{AA}).$$

The second equation says that $\gamma_{BB}$ acting on any combination of the columns of $\gamma_{BA}$ gives another such combination. The bath is thus invariant under $\gamma_{BB}$. Also, $\gamma_{BA}$ sends every fragment orbital into the bath by definition. So $\gamma$ never leads out of the cluster.

**Factorization.** Let $\Pi$ be the projector onto the cluster. Closure means $(1-\Pi)\gamma\Pi=0$, and the adjoint is $\Pi\gamma(1-\Pi)=0$. Therefore

$$\gamma=\Pi\gamma\Pi+(1-\Pi)\gamma(1-\Pi).$$

Squaring a block-diagonal matrix squares each block, so each block is itself a projector. The occupied space then has an orthonormal basis in which every orbital lies either inside the cluster or outside it. Changing the basis of the occupied space multiplies a determinant by a phase, so the state is a cluster determinant times a core determinant.

**Minimality.** Suppose the state is a product for some other cluster $A\oplus S$, with $S$ in $B$. The total electron number is sharp, and in a product state the number variances of the factors add, so each factor has a sharp number. Then $\langle a_q^\dagger a_p\rangle=0$ whenever $p$ and $q$ lie in different factors, because it would move one electron between them. So $\gamma$ maps $A$ into $A\oplus S$, which requires $S$ to contain every column of $\gamma_{BA}$.

## What the SVD adds

Keep the $r$ positive singular values and write $\gamma_{BA}=U\Sigma V^\dagger$, with $U^\dagger U=V^\dagger V=1$. The columns of $U$ are bath orbitals. Since $\gamma_{AB}=\gamma_{BA}^\dagger$, the first block identity becomes

$$V\Sigma^2V^\dagger=\gamma_{AA}(1-\gamma_{AA}).$$

If $\lambda$ denotes the eigenvalues of $\gamma_{AA}$, the singular values obey

$$\sigma^2=\lambda(1-\lambda)\le\tfrac14 .$$

Thus $r$ counts the fragment occupations strictly between 0 and 1. A fragment orbital that is completely full or empty needs no bath partner. For the ring, $\gamma_{AA}$ has diagonal $\tfrac12$ and off-diagonal $\tfrac13$, so $\lambda=\tfrac56,\tfrac16$. Both give $\sigma^2=\tfrac5{36}$, as found above.

The bath part of $\gamma$ also follows. Multiply the second block identity on the right by $V\Sigma^{-1}$ and use $\gamma_{BA}V\Sigma^{-1}=U$:

$$\gamma_{BB}U=U\Sigma V^\dagger(1-\gamma_{AA})V\Sigma^{-1}
\quad\Rightarrow\quad
U^\dagger\gamma_{BB}U=1-\Sigma G\Sigma^{-1},\quad G=V^\dagger\gamma_{AA}V .$$

The matrix $\gamma_{AA}$ commutes with $\gamma_{AA}(1-\gamma_{AA})=V\Sigma^2V^\dagger$. Placing $V^\dagger$ and $V$ around the commutator gives $G\Sigma^2=\Sigma^2G$, or $G_{ij}(\sigma_j^2-\sigma_i^2)=0$. Hence $G_{ij}$ can be nonzero only if $\sigma_i=\sigma_j$, and then $(\Sigma G\Sigma^{-1})_{ij}=G_{ij}\sigma_i/\sigma_j=G_{ij}$. The result is

$$U^\dagger\gamma_{BB}U=1-V^\dagger\gamma_{AA}V .$$

The bath holds the holes of the fragment. In the ring, $b_1$ and $b_2$ correspond to $V=-1$, so the bath block is $1-\gamma_{AA}$, with diagonal $\tfrac12$ and off-diagonal $-\tfrac13$. This is what the direct multiplication gave.

The number of electrons in the cluster is $\operatorname{tr}\gamma_{AA}+r-\operatorname{tr}V^\dagger\gamma_{AA}V$. The columns of $V$ span the fragment eigenvectors with $0<\lambda<1$. The two traces therefore differ by the contribution of the eigenvalues 0 and 1, which is $n_1$, the number of eigenvalues equal to 1:

$$N_{\rm cl}=r+n_1 .$$

If $r=n$ then $n_1=0$ and the cluster has $n$ electrons of this spin in $2n$ orbitals. The ring has two electrons in four orbitals.

**Entanglement.** Equal singular values leave $V$ free up to a rotation, and one may choose its columns $v_j$ to be eigenvectors of $\gamma_{AA}$. Then $v_j$ and its partner $u_j$ form a separate pair with density matrix

$$\begin{pmatrix}\lambda_j&\sigma_j\\ \sigma_j&1-\lambda_j\end{pmatrix},$$

which is the projector onto $\sqrt{\lambda_j}\,v_j+\sqrt{1-\lambda_j}\,u_j$, because $\sigma_j=\sqrt{\lambda_j(1-\lambda_j)}$. Each pair shares one electron. Expanding the product over the pairs gives $2^r$ terms whose fragment parts are mutually orthogonal, as are their environment parts. This is the Schmidt decomposition, and each weight is a product of factors $\lambda_j$ or $1-\lambda_j$. For the ring the weights are $\tfrac{25}{36},\tfrac5{36},\tfrac5{36},\tfrac1{36}$, or 0.6944, 0.1389, 0.1389 and 0.0278.

## The same bath by reflections

An SVD is not required to find a column space. A Householder reflection turns one column $x$ into a multiple of the first unit vector $e_1$. Let $\phi$ be the phase of the first component $x_1$ (take $\phi=0$ if $x_1=0$), and set

$$\alpha=-e^{i\phi}\|x\|,\qquad v=x-\alpha e_1,\qquad H=1-\frac{2vv^\dagger}{v^\dagger v}.$$

Since $e^{-i\phi}x_1=|x_1|$,

$$v^\dagger x=\|x\|^2+\|x\||x_1|,\qquad v^\dagger v=2\|x\|^2+2\|x\||x_1| .$$

So $2v^\dagger x/v^\dagger v=1$ and $Hx=x-v=\alpha e_1$. The sign of $\alpha$ makes the two parts of $v_1=e^{i\phi}(|x_1|+\|x\|)$ add, which avoids cancellation. Because $H^2=1$, applying $H$ to $Hx=\alpha e_1$ gives

$$He_1=x/\alpha .$$

For a fragment of one orbital this is the entire construction: the first column of the reflection is the bath orbital.

For the ring, $x=x_0$ has first component zero, so $\alpha=-0.3727$ and $v=(0.3727,-0.1667,0,0.3333)$. Normalized, this is $\hat v=(0.7071,-0.3162,0,0.6325)$. The first bath orbital is $x_0/\alpha=(0,0.4472,0,-0.8944)=b_1$.

The second column must be reflected too. Since $\hat v^\dagger x_1=0.7071/3=0.2357$,

$$H_1x_1=x_1-2(0.2357)\hat v=(0,\ 0.1491,\ -0.1667,\ -0.2981).$$

The last three components have length 0.3727. A reflection $H_2$ of these rows alone sends them to $(-0.3727,0,0)$. Hence $H_2H_1x_1=-0.3727\,e_2$, and undoing both reflections gives $H_1H_2e_2=x_1/(-0.3727)=(-0.8944,0,0.4472,0)=b_2$.

In general, step $k$ first moves the column with the largest remaining norm into position $k$, then reflects rows $k$ to $m$. The process stops when the remaining rows vanish. With $Q=H_1H_2\cdots H_r$ and $T$ the column permutation,

$$Q^\dagger\gamma_{BA}T=\begin{pmatrix}R\\0\end{pmatrix},$$

where $R$ has $r$ rows and is upper trapezoidal with nonzero diagonal. Let $Q_r$ be the first $r$ columns of $Q$. Then $\gamma_{BA}T=Q_rR$, so the columns of $\gamma_{BA}$ lie in the span of $Q_r$. The rows of $R$ are independent, so both spaces have dimension $r$ and coincide. The SVD and the reflections thus give the same bath in bases that may differ by a unitary rotation. The remaining columns of $Q$ span the rest of the environment.

## The algorithm

1. Obtain $\gamma$ for one spin in an orthonormal basis and check $\gamma^2=\gamma$.
2. Extract $\gamma_{BA}$. Find its column space by SVD, keeping $\sigma_j$ above a small threshold, or by pivoted reflections, stopping when the remaining column norms fall below such a threshold.
3. Call the $r$ bath orbitals $U$ and the other environment orbitals $W$.
4. Diagonalize $W^\dagger\gamma_{BB}W$. If the threshold in step 2 removed only rounding noise, each eigenvalue is 0 or 1, and the eigenvectors with eigenvalue 1, if any, are the core.
5. Take the one-particle Hamiltonian whose $N$ lowest levels $\gamma$ fills, with a gap above them (for a Hartree–Fock determinant, typically the Fock matrix, not the bare Hamiltonian). Project it onto fragment plus $U$, and place $r+n_1$ electrons there.

A failure of closure after step 2 is measured by the leakage, defined as the largest singular value of $(1-\Pi)\gamma\Pi$. It is zero for the correct bath, but also for a bath enlarged by purely core or purely empty orbitals.

**Too few orbitals.** In the paired basis, $\gamma$ connects $u_j$ to $v_j$ alone. Dropping $u_j$ therefore causes a leakage of $\sigma_j$, which gives the SVD threshold a direct meaning. In another basis the loss can be greater. If $b_2$ is dropped from the ring, it remains coupled to site 1 with strength $\sigma$ and to $b_1$ with strength $\tfrac13$. The leakage is $\sqrt{5/36+4/36}=0.5$.

**Too many orbitals.** If $r<n$, it may seem harmless to keep $n$ columns of $Q$. An extra column $w$ lies in the span of $W$ and in general mixes core and empty orbitals. Let $p=w^\dagger\gamma w$ be its occupation. Idempotency gives $\|\gamma w\|^2=w^\dagger\gamma^2w=p$, and the part of $\gamma w$ along $w$ has length $p$. With a single extra column, the part that leaks out has length $\sqrt{p-p^2}$. With several, some of $\gamma w$ can fall on the other extra columns, which belong to the cluster, and this length is only an upper bound. In a numerical case with $L=10$, $N=5$, $n=3$ and one fragment orbital completely filled, $r=2$ and the correct cluster holds 3 electrons. With a third bath column it holds 3.1829. So $p=0.1829$, and the leakage is $\sqrt{0.1829\times0.8171}=0.387$, in agreement with the computed 0.3866.

## The projected Hamiltonian

Suppose $\gamma$ fills the $N$ lowest levels of a one-particle Hamiltonian $h$, with a gap above them. Then $h\gamma=\gamma h$, and closure gives $\Pi\gamma=\gamma\Pi$. It follows that

$$(\Pi h\Pi)\gamma=\Pi h\gamma\Pi=\Pi\gamma h\Pi=\gamma(\Pi h\Pi).$$

The projected Hamiltonian does not mix occupied and empty cluster orbitals. Any normalized occupied orbital has an expectation value of $h$ at or below the highest filled level, and any empty one at or above the lowest empty level. The lowest $N_{\rm cl}$ eigenvectors of the projected $h$ therefore reproduce the cluster determinant. The individual cluster levels and their gap, however, generally differ from those of $h$.

For the ring, site 0 touches the bath through site 5, where $b_1$ has amplitude $-0.8944$, so $h_{0,b_1}=+0.8944$. Likewise $h_{1,b_2}=+0.8944$. The bonds 2–3, 3–4 and 4–5 give $h_{b_1b_2}=-(-2+1-2)/5=0.6$, and $h_{01}=-1$. Exchanging 0 with 1 and $b_1$ with $b_2$ is a symmetry, so even and odd combinations separate:

$$\begin{pmatrix}-1&0.8944\\0.8944&0.6\end{pmatrix},\qquad
\begin{pmatrix}1&0.8944\\0.8944&-0.6\end{pmatrix}.$$

With $0.8944^2=0.8$, the eigenvalues are $-0.2\pm1.2$ and $0.2\pm1.2$. The two lowest, $-1.4$ and $-1$, sum to $-2.4$. The core orbital contributes $-2(1\cdot2+2\cdot2+2\cdot1)/10=-1.6$. The total is $-4.0$ in units of $t$, equal to the ring energy $-2-1-1$ per spin.

## When the state is correlated

Add a Hubbard repulsion $U_{\rm H}$ between opposite spins on the same site, with three electrons of each spin. The ground state is no longer a determinant, and $\gamma^2\ne\gamma$. The column space of $\gamma_{BA}$ still has at most $n$ dimensions, but the proof of closure is lost.

The leakage can be found by hand. For $U_{\rm H}\ge0$ the ground state of this half-filled ring is unique (a closed shell at $U_{\rm H}=0$, Lieb's theorem for $U_{\rm H}>0$). It is therefore unchanged, up to a phase, by the particle-hole map $a_p\to(-1)^pa_p^\dagger$ for both spins, which preserves the Hamiltonian at this filling. The Hamiltonian is a real matrix, so the unique ground state can be taken real, and $\gamma$ is real and symmetric. The map then gives $\gamma_{pq}=(-1)^{p+q}(\delta_{pq}-\gamma_{pq})$. So the diagonal is $\tfrac12$ and elements at distance two vanish. Being unique, the ground state is also unchanged, up to a phase, by translations and reflections of the ring, so $\gamma_{pq}$ depends only on the distance. Two numbers remain: $g_1$ and $g_3$, at distances one and three.

The bath orbitals are now proportional to $(0,g_3,0,g_1)$ and $(g_1,0,g_3,0)$, with squared length $g_1^2+g_3^2$. On sites 2 and 4, $\gamma_{BB}$ turns the first into $(2g_1g_3,\ g_1g_3+g_1^2)$. The direction there that is orthogonal to the bath is $(g_3,-g_1)$. The overlap, with both normalizations, has magnitude

$$\frac{|2g_1g_3^2-g_1^2g_3-g_1^3|}{g_1^2+g_3^2}
=\frac{|g_1(g_1+2g_3)(g_3-g_1)|}{g_1^2+g_3^2}.$$

On sites 3 and 5 the first bath orbital is only multiplied by $\tfrac12$, so nothing else leaks. By the mirror symmetry of the ring, the second bath orbital leaks equally into an orthogonal direction, so this expression is the leakage. It vanishes at $U_{\rm H}=0$, where $g_3=-g_1/2$.

Full diagonalization of the model gives a leakage of 0.003 at $U_{\rm H}=t$. At $U_{\rm H}=4t$ it gives $g_1=0.264$, $g_3=-0.105$ and a leakage of 0.065. The bath still has two orbitals, but they no longer close the cluster. Closure is guaranteed when $\gamma$ is idempotent, as for a mean-field determinant. If the cluster is built from such a determinant, an interacting calculation in it is an approximation to the correlated problem.

The accompanying numerical check tests the rank, closure and electron count on random complex determinants of many shapes, and obtains the Schmidt weights independently from explicit determinant amplitudes.

## What the check program prints

The program is published apart. Its output follows; in the Hubbard lines, the quantity labelled `max|g^2-g|` is the spectral norm (largest singular value) of $\gamma^2-\gamma$, not its largest element.

```
random determinants tested (L, N, n shapes): 146
Rank-deficient case: L=10, N=5, n=3, one filled fragment orbital
  bath size r: 2  Schmidt rank: 4
  electrons in cluster, r bath orbitals: 3.0000
  electrons in cluster, n bath orbitals: 3.1829
  leakage (dimensionless), n bath orbitals: 0.3866
Ring: L=6, N=3 per spin, n=2, t=1.0; environment sites 2-5
gamma at distance 0,1,2,3: 0.5000 0.3333 0.0000 -0.1667
block column, fragment site 0: 0.0000 -0.1667 0.0000 0.3333
block column, fragment site 1: 0.3333 0.0000 -0.1667 0.0000
fragment occupations lambda: 0.1667 0.8333
singular values sigma: 0.3727 0.3727
bath size r: 2
unit reflection vector 1 (sites 2-5): 0.7071 -0.3162 0.0000 0.6325
unit reflection vector 2 (sites 3-5): 0.8367 -0.2673 -0.4781
reflected block, row 1: -0.3727 0.0000
reflected block, row 2: 0.0000 -0.3727
reflected block, row 3: 0.0000 0.0000
reflected block, row 4: 0.0000 0.0000
bath orbital 1 (sites 2-5): 0.0000 0.4472 0.0000 -0.8944
bath orbital 2 (sites 2-5): -0.8944 0.0000 0.4472 0.0000
core orbital (sites 2-5): 0.3162 0.6325 0.6325 0.3162
electrons in cluster per spin: 2.0000
Schmidt weights: 0.6944 0.1389 0.1389 0.0278
leakage, one bath orbital removed: 0.5000
Projected Hamiltonian, order: site 0, site 1, bath 1, bath 2
  row 1 (t): 0.0000 -1.0000 0.8944 0.0000
  row 2 (t): -1.0000 0.0000 0.0000 0.8944
  row 3 (t): 0.8944 0.0000 0.0000 0.6000
  row 4 (t): 0.0000 0.8944 0.6000 0.0000
cluster levels (t): -1.4000 -1.0000 1.0000 1.4000
cluster energy per spin (t): -2.4000
core energy per spin (t): -1.6000
ring energy per spin (t): -4.0000
Hubbard ring, full diagonalization, same fragment
  U=0.0 t: g1, g3, max|g^2-g|, leakage: 0.33333 -0.16667 0.00000 0.00000
  U=1.0 t: g1, g3, max|g^2-g|, leakage: 0.32908 -0.16323 0.00763 0.00315
  U=4.0 t: g1, g3, max|g^2-g|, leakage: 0.26393 -0.10499 0.11390 0.06510
ALL CHECKS PASSED
```
